# Area Scaling of Breakdown Time in Interlayer Dielectrics: a program that tests the result

```python
"""
Area scaling of dielectric breakdown time (weakest-link Weibull statistics).

Result under test: if a structure of area A1 has failed fraction
    F1(t) = 1 - exp(-(t/eta1)**beta),
then a structure made of N = A2/A1 independent, identical cells, failing at
its first cell breakdown, has the same slope beta and characteristic time
    eta2 = eta1 * N**(-1/beta).
For beta = 1.5 and N = 10000 the reduction eta1/eta2 is near 464.

Symbols: t time, eta characteristic time (failed fraction 1 - 1/e),
beta Weibull slope, A area, N number of cells, x = t/eta1.
"""
import numpy as np
from scipy.constants import day, minute
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import kstest, weibull_min

beta = 1.5
area_small = 1.0e-10       # m^2
area_large = 1.0e-6        # m^2
eta_small = 1.0e6          # s
n_cells = int(round(area_large / area_small))
characteristic_fraction = 1.0 - np.exp(-1.0)


def cell_failure_probability(x, slope):
    """Integral of the Weibull density of one cell from 0 to x."""
    def density(u):
        return slope * u**(slope - 1.0) * np.exp(-u**slope)
    return quad(density, 0.0, x, epsabs=0.0, epsrel=1e-9, limit=200)[0]


def log_survival(x, cells, slope):
    """Log of the probability that all independent cells survive to x."""
    return cells * np.log1p(-cell_failure_probability(x, slope))


def time_at_fraction(fraction, cells, slope):
    """Time, in units of eta1, at which the given fraction has failed."""
    target = np.log1p(-fraction)

    def mismatch(log_x):
        return log_survival(np.exp(log_x), cells, slope) - target
    return np.exp(brentq(mismatch, np.log(1e-8), np.log(5.0), xtol=1e-11))


# Scaling law
factor = n_cells**(1.0 / beta)
eta_large = eta_small / factor

# Percentiles from the integrated density and the product over cells
fractions = [0.01, 0.50, characteristic_fraction]
percentile_factors = []
for fraction in fractions:
    ratio = (time_at_fraction(fraction, 1, beta)
             / time_at_fraction(fraction, n_cells, beta))
    percentile_factors.append(ratio)
    assert abs(ratio / factor - 1.0) < 1e-6
assert abs(percentile_factors[-1] - 464.0) < 0.5

# Mean lifetimes from integrals of the survival functions
mean_small = eta_small * quad(lambda x: np.exp(-x**beta), 0.0, 20.0,
                              epsabs=0.0, epsrel=1e-9, limit=200)[0]
mean_large = eta_small * quad(lambda x: np.exp(-x**beta)**n_cells, 0.0, 0.05,
                              epsabs=0.0, epsrel=1e-9, limit=200)[0]
assert abs(mean_small / mean_large / factor - 1.0) < 1e-6

# Weibull plot: W = ln(-ln(1 - F)) of both structures
def weibull_ordinate(x, cells):
    return np.log(-log_survival(x, cells, beta))


x_probe = 0.002
vertical_shift = (weibull_ordinate(x_probe, n_cells)
                  - weibull_ordinate(x_probe, 1))
horizontal_shift = np.log(percentile_factors[-1])
step = 0.01
slope_large = (weibull_ordinate(x_probe * np.exp(step), n_cells)
               - weibull_ordinate(x_probe * np.exp(-step), n_cells)) / (2 * step)
assert abs(slope_large - beta) < 1e-5
assert abs(vertical_shift - np.log(n_cells)) < 1e-6
assert abs(vertical_shift / horizontal_shift - beta) < 1e-5

# Counting check: about one failed cell is expected at eta2
cell_probability = cell_failure_probability(eta_large / eta_small, beta)
expected_failed_cells = n_cells * cell_probability
assert abs(expected_failed_cells - 1.0) < 1e-3

# Sensitivity to the slope
neighbour_factors = {}
for slope in (1.4, 1.6):
    ratio = (time_at_fraction(characteristic_fraction, 1, slope)
             / time_at_fraction(characteristic_fraction, n_cells, slope))
    neighbour_factors[slope] = ratio
    assert abs(ratio / n_cells**(1.0 / slope) - 1.0) < 1e-6

# Simulation: earliest of N cell lifetimes in each large structure
rng = np.random.default_rng(12345)
batches, batch_size = 30, 200
n_devices = batches * batch_size
earliest = np.concatenate([
    rng.weibull(beta, size=(batch_size, n_cells)).min(axis=1)
    for _ in range(batches)]) * eta_small
eta_simulated = np.quantile(earliest, characteristic_fraction)
slope_simulated = np.pi / (np.sqrt(6.0) * np.std(np.log(earliest), ddof=1))
# Relative standard errors of a sample quantile and of a Gumbel-law spread
p = characteristic_fraction
error_eta = np.sqrt(p * (1 - p) / n_devices) / (beta * np.exp(-1.0))
error_slope = np.sqrt(4.4 / (4.0 * n_devices))
assert abs(eta_simulated / eta_large - 1.0) < 5 * error_eta
assert abs(slope_simulated / beta - 1.0) < 5 * error_slope
ks_distance = kstest(earliest, weibull_min(beta, scale=eta_large).cdf).statistic
assert ks_distance < 2.5 / np.sqrt(n_devices)

print(f"Weibull slope beta: {beta:.1f} (dimensionless)")
print(f"Small area A1: {area_small:.1e} m^2")
print(f"Large area A2: {area_large:.1e} m^2")
print(f"Area ratio N: {n_cells:d} (dimensionless)")
print(f"Failed fraction at characteristic time: {p:.4f} (dimensionless)")
print(f"Characteristic time eta1: {eta_small:.3e} s")
print(f"Characteristic time eta1: {eta_small / day:.2f} days")
print(f"Reduction factor from scaling law: {factor:.2f} (dimensionless)")
print(f"Characteristic time eta2: {eta_large:.1f} s")
print(f"Characteristic time eta2: {eta_large / minute:.1f} min")
for name, ratio in zip(("1%", "50%", "63.2%"), percentile_factors):
    print(f"Numerical reduction of {name} time: {ratio:.2f} (dimensionless)")
print(f"Mean lifetime, small area: {mean_small:.4e} s")
print(f"Mean lifetime, large area: {mean_large:.1f} s")
print(f"Ratio of mean lifetimes: {mean_small / mean_large:.2f} (dimensionless)")
print(f"Cell failure probability at eta2: {cell_probability:.4e} (dimensionless)")
print(f"Expected failed cells at eta2: {expected_failed_cells:.5f} (dimensionless)")
print(f"Weibull-plot upward shift: {vertical_shift:.3f} (dimensionless)")
print(f"Weibull-plot left shift in ln t: {horizontal_shift:.3f} (dimensionless)")
print(f"Numerical slope, large area: {slope_large:.4f} (dimensionless)")
for slope, ratio in neighbour_factors.items():
    print(f"Reduction factor for slope {slope:.1f}: {ratio:.1f} (dimensionless)")
print(f"Simulated large structures: {n_devices:d} (count)")
print(f"Simulated eta2: {eta_simulated:.0f} s")
print(f"Relative standard error of simulated eta2: {100 * error_eta:.1f} %")
print(f"Simulated reduction factor: {eta_small / eta_simulated:.0f} (dimensionless)")
print(f"Simulated slope: {slope_simulated:.2f} (dimensionless)")
print(f"Largest gap, simulated vs predicted F: {ks_distance:.4f} (dimensionless)")
print("verified")
```

Running it gives:

```
Weibull slope beta: 1.5 (dimensionless)
Small area A1: 1.0e-10 m^2
Large area A2: 1.0e-06 m^2
Area ratio N: 10000 (dimensionless)
Failed fraction at characteristic time: 0.6321 (dimensionless)
Characteristic time eta1: 1.000e+06 s
Characteristic time eta1: 11.57 days
Reduction factor from scaling law: 464.16 (dimensionless)
Characteristic time eta2: 2154.4 s
Characteristic time eta2: 35.9 min
Numerical reduction of 1% time: 464.16 (dimensionless)
Numerical reduction of 50% time: 464.16 (dimensionless)
Numerical reduction of 63.2% time: 464.16 (dimensionless)
Mean lifetime, small area: 9.0275e+05 s
Mean lifetime, large area: 1944.9 s
Ratio of mean lifetimes: 464.16 (dimensionless)
Cell failure probability at eta2: 9.9995e-05 (dimensionless)
Expected failed cells at eta2: 0.99995 (dimensionless)
Weibull-plot upward shift: 9.210 (dimensionless)
Weibull-plot left shift in ln t: 6.140 (dimensionless)
Numerical slope, large area: 1.5000 (dimensionless)
Reduction factor for slope 1.4: 719.7 (dimensionless)
Reduction factor for slope 1.6: 316.2 (dimensionless)
Simulated large structures: 6000 (count)
Simulated eta2: 2126 s
Relative standard error of simulated eta2: 1.1 %
Simulated reduction factor: 470 (dimensionless)
Simulated slope: 1.50 (dimensionless)
Largest gap, simulated vs predicted F: 0.0135 (dimensionless)
verified
```
